# Infinite-order two-component decoupling: the iteration and its first step: a program that tests the result

```python
"""
Result under test: the infinite-order two-component (IOTC) equation
    E R + R E = V21 + V22 R - R V11 - R V12 R
is solved in the eigenbasis of p^2 by repeated division by E_i + E_j.
Starting from R = 0, the first iterate R1 = V21_ij / (E_i + E_j) gives the
first Douglas-Kroll-Hess generator  W1 = [[0, R1^dagger], [-R1, 0]]
for the convention H -> U H U^dagger, U = sqrt(1 + W1^2) + W1.

Symbols: E = free-particle energies sqrt(c^2 k^2 + c^4); Vab = blocks of the
potential after the free-particle Foldy-Wouthuysen rotation; R maps the upper
to the lower component of positive-energy states. Hartree atomic units, m = 1.
Example: s1/2 states of hydrogen-like Pt77+, point nucleus, Gaussian basis.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, solve_sylvester


def blocks(M):
    n = M.shape[0] // 2
    return M[:n, :n], M[:n, n:], M[n:, :n], M[n:, n:]


def iterate(R, E, V):
    """One pass of the fixed-point map."""
    V11, V12, V21, V22 = blocks(V)
    numerator = V21 + V22 @ R - R @ V11 - R @ V12 @ R
    return numerator / (E[:, None] + E[None, :])


def hermitian_function(M, f):
    w, X = np.linalg.eigh(M)
    return (X * f(w)) @ X.conj().T


def two_component(R, H):
    """Upper block of the unitarily transformed Hamiltonian for given R."""
    X = np.vstack([np.eye(R.shape[0]), R])
    s = hermitian_function(X.conj().T @ X, lambda w: w ** -0.5)
    h = s @ X.conj().T @ H @ X @ s
    return (h + h.conj().T) / 2


def generator(R):
    zero = np.zeros_like(R)
    return np.block([[zero, R.conj().T], [-R, zero]])


def free_hamiltonian(E):
    return np.diag(np.concatenate([E, -E]))


def slope(f, lam):
    """Power of lam with which f vanishes."""
    return np.log2(f(lam) / f(lam / 2))


# ---------------------------------------------------------------
# Part 1: random Hermitian model, rest energy 1
# ---------------------------------------------------------------
rng = np.random.default_rng(7)
nm = 5
Em = 1 + 4 * rng.random(nm)
Vm = rng.normal(size=(2 * nm, 2 * nm)) + 1j * rng.normal(size=(2 * nm, 2 * nm))
Vm = Vm + Vm.conj().T
Vm *= 0.4 / np.linalg.norm(Vm, 2)
H0m = free_hamiltonian(Em)
beta = np.diag([1.0] * nm + [-1.0] * nm)
Rzero = np.zeros((nm, nm), complex)
W1m = generator(iterate(Rzero, Em, Vm))


def exact_unitary(lam):
    """Canonical decoupling unitary from the sign of H, by diagonalization."""
    sign = hermitian_function(H0m + lam * Vm, np.sign)
    bs = beta @ sign
    norm = hermitian_function(2 * np.eye(2 * nm) + bs + bs.conj().T,
                              lambda w: w ** -0.5)
    return (np.eye(2 * nm) + bs) @ norm


# The generator is the first-order term of the exact decoupling unitary.
d = 1e-3
dU = (exact_unitary(d) - exact_unitary(-d)) / (2 * d)
assert np.max(np.abs(dU - W1m)) < 1e-6  # finite-difference error of order d^2
Ux = exact_unitary(1.0)
Hx = Ux @ (H0m + Vm) @ Ux.conj().T
assert np.max(np.abs(blocks(Hx)[1])) < 1e-12


def odd_after_dkh(lam, sign):
    W = sign * lam * W1m
    U = hermitian_function(np.eye(2 * nm) + W @ W, np.sqrt) + W
    return np.linalg.norm(blocks(U @ (H0m + lam * Vm) @ U.conj().T)[1])


odd_order = slope(lambda x: odd_after_dkh(x, 1), 0.1)
odd_order_wrong = slope(lambda x: odd_after_dkh(x, -1), 0.1)
assert abs(odd_order - 2) < 0.2 and abs(odd_order_wrong - 1) < 0.2


def energy_error(lam, passes):
    """Summed positive-energy error after a given number of passes."""
    R = Rzero
    for _ in range(passes):
        R = iterate(R, Em, lam * Vm)
    H = H0m + lam * Vm
    return np.sum(np.linalg.eigvalsh(H)[nm:]) - np.trace(two_component(R, H)).real


energy_orders = [slope(lambda x: energy_error(x, p), 0.5) for p in range(3)]
for p, order in enumerate(energy_orders):
    assert abs(order - (2 * p + 2)) < 0.3  # higher orders remain at finite lam


def dkh2(E, V):
    V11, V12, V21, V22 = blocks(V)
    R1 = V21 / (E[:, None] + E[None, :])
    return np.diag(E) + V11 + 0.5 * (R1.conj().T @ V21 + V12 @ R1)


def dkh2_error(lam):
    U = exact_unitary(lam)
    h = blocks(U @ (H0m + lam * Vm) @ U.conj().T)[0]
    return np.linalg.norm(h - dkh2(Em, lam * Vm))


dkh2_order = slope(dkh2_error, 0.1)
assert abs(dkh2_order - 3) < 0.2

# Contraction bound and selection of positive-energy states.
half_spread_m = np.ptp(np.linalg.eigvalsh(Vm)) / 2
q = np.linalg.norm(Vm, 2) / 2
assert half_spread_m <= np.linalg.norm(Vm, 2) + 1e-14
bound = 1 - np.sqrt(1 - 4 * q)
Rm, inc = Rzero, []
for _ in range(100):
    Rnew = iterate(Rm, Em, Vm)
    inc.append(np.linalg.norm(Rnew - Rm, 2))
    Rm = Rnew
worst = max(b / a for a, b in zip(inc, inc[1:]) if b > 1e-10)
assert worst <= bound
h_m = two_component(Rm, H0m + Vm)
assert np.allclose(np.linalg.eigvalsh(h_m),
                   np.linalg.eigvalsh(H0m + Vm)[nm:], atol=1e-11)
trial = rng.normal(size=(nm, nm))
assert np.allclose(iterate(trial, Em, Vm),
                   iterate(trial, Em, Vm + 3 * np.eye(2 * nm)), atol=1e-12)

# ---------------------------------------------------------------
# Part 2: hydrogen-like Pt77+
# ---------------------------------------------------------------
Z = 78
c = 1 / constants.fine_structure
n, alpha_min, ratio = 22, 30.0, 2.2
alpha = alpha_min * ratio ** np.arange(n)
a, b = alpha[:, None], alpha[None, :]
s = a + b
S = np.sqrt(np.pi) / (4 * s ** 1.5)
norm = 1 / np.sqrt(np.diag(S))
NN = np.outer(norm, norm)
S = S * NN
P2 = NN * 4 * a * b * 3 * np.sqrt(np.pi) / (8 * s ** 2.5)
V = -NN * Z / (2 * s)
W = -NN * Z * 4 * a * b / (2 * s ** 2)  # potential between sigma.p functions


# Radial integrals against quadrature for one pair of functions.
def chi(i, r):
    return norm[i] * np.exp(-alpha[i] * r * r)


def dchi(i, r):
    return -2 * alpha[i] * r * chi(i, r)


for matrix, integrand in [
        (S, lambda r: r * r * chi(0, r) * chi(2, r)),
        (P2, lambda r: r * r * dchi(0, r) * dchi(2, r)),
        (V, lambda r: -Z * r * chi(0, r) * chi(2, r)),
        (W, lambda r: -Z * r * dchi(0, r) * dchi(2, r))]:
    value = quad(integrand, 0, 1.5, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    assert abs(value / matrix[0, 2] - 1) < 1e-8

# Momentum eigenbasis; each function is taken positive at the nucleus.
k2, C = eigh(P2, S)
C = C * np.sign(norm @ C)
k = np.sqrt(k2)
E = np.sqrt(c ** 2 * k2 + c ** 4)
Vk = C.T @ V @ C
Wk = C.T @ W @ C / np.outer(k, k)
A = np.sqrt((E + c ** 2) / (2 * E))
AB = A * c * k / (E + c ** 2)
U0 = np.block([[np.diag(A), np.diag(AB)], [-np.diag(AB), np.diag(A)]])
zero = np.zeros((n, n))
Vrot = U0 @ np.block([[Vk, zero], [zero, Wk]]) @ U0.T
Vrot = (Vrot + Vrot.T) / 2
H = free_hamiltonian(E) + Vrot
V11, V12, V21, V22 = blocks(Vrot)

levels, vectors = np.linalg.eigh(H)
E_dirac = levels[n] - c ** 2

# The same Dirac problem in the Gaussian basis, without momentum basis.
T = P2 / 2
D = np.block([[V, T], [T, W / (4 * c ** 2) - T]])
metric = np.block([[S, zero], [zero, T / (2 * c ** 2)]])
E_gauss = eigh(D, metric, eigvals_only=True)[n]
assert abs(E_dirac - E_gauss) < 1e-2  # rounding: matrix norms are very large
E_point = c ** 2 * (np.sqrt(1 - (Z / c) ** 2) - 1)
assert abs(E_dirac - E_point) < 0.5  # finite Gaussian basis at a point nucleus

# Fixed-point iteration.
history = [np.zeros((n, n))]
increments = []
for _ in range(400):
    history.append(iterate(history[-1], E, Vrot))
    increments.append(np.linalg.norm(history[-1] - history[-2], 2))
    if increments[-1] < 1e-12:
        break
assert increments[-1] < 1e-12
passes = len(increments)
R1, R = history[1], history[-1]
observed_rate = (increments[-1] / increments[-11]) ** 0.1

# Converged R against the eigenvectors of the Dirac matrix.
R_diag = vectors[n:, n:] @ np.linalg.inv(vectors[:n, n:])
R_diff = np.max(np.abs(R - R_diag))
assert R_diff < 1e-8

# First-order DKH condition solved in a rotated basis where E is not diagonal.
Q = np.linalg.qr(rng.normal(size=(n, n)))[0]
E_full = Q @ np.diag(E) @ Q.T
w21 = Q.T @ solve_sylvester(E_full, E_full, -Q @ V21 @ Q.T) @ Q
W1_diff = np.max(np.abs(w21 + R1))
assert W1_diff < 1e-8

# Energies of successive iterates lie at or below the matrix Dirac energies.
energies = []
for Rn in history:
    e = np.linalg.eigvalsh(two_component(Rn, H))
    assert np.all(e <= levels[n:] + 1e-4)  # slack for rounding
    energies.append(e[0] - c ** 2)
assert abs(energies[-1] - E_dirac) < 1e-5
E_dkh2 = np.linalg.eigvalsh(dkh2(E, Vrot))[0] - c ** 2

# Local convergence: spectral radius of the linearized map.
denominator = (E[:, None] + E[None, :]).ravel()


def jacobian(M, N):
    return (np.kron(M, np.eye(n)) - np.kron(np.eye(n), N.T)) / denominator[:, None]


J = jacobian(V22 - R @ V12, V11 + V12 @ R)
X = rng.normal(size=(n, n))
eps = 1e-3
JX = (iterate(R + eps * X, E, Vrot) - iterate(R - eps * X, E, Vrot)) / (2 * eps)
assert np.max(np.abs(JX.ravel() - J @ X.ravel())) < 1e-8
rho = np.max(np.abs(np.linalg.eigvals(J)))
rho_linear = np.max(np.abs(np.linalg.eigvals(jacobian(V22, V11))))
b_rel = max(eigh(-V11, np.diag(E), eigvals_only=True)[-1],
            eigh(-V22, np.diag(E), eigvals_only=True)[-1])
assert rho_linear <= b_rel + 1e-8 and b_rel < 1 and rho < 1
half_spread = np.ptp(np.linalg.eigvalsh(Vrot)) / 2

# ---------------------------------------------------------------
# Output
# ---------------------------------------------------------------
print("RANDOM MODEL (rest energy = 1)")
print(f"norm of V / rest energy: {2 * q:.3f}")
print(f"contraction bound: {bound:.4f}; largest observed: {worst:.4f}")
print(f"order of odd part after W1: {odd_order:.3f}")
print(f"same with sign of W1 reversed: {odd_order_wrong:.3f}")
for p, order in enumerate(energy_orders):
    print(f"order of energy error, iterate {p}: {order:.3f}")
print(f"order of DKH2 Hamiltonian error: {dkh2_order:.3f}")
print("PT77+, s1/2 STATES")
print(f"Z = {Z}; c = {c:.6f} a.u.; mc^2 = {c ** 2:.4f} hartree")
print(f"Gaussians: {n}; ratio {ratio}; smallest exponent {alpha[0]:.1f} bohr^-2")
print(f"largest exponent: {alpha[-1]:.4e} bohr^-2")
for i in (0, 5, 10):
    print(f"i={i + 1}: k = {k[i]:.4f} bohr^-1, E_i = {E[i]:.4f} hartree")
for i, j in ((0, 0), (5, 5), (5, 0), (10, 5)):
    print(f"({i + 1},{j + 1}): V21 = {V21[i, j]:.5f} hartree, "
          f"R1 = {R1[i, j]:.8f}, R = {R[i, j]:.8f}")
print(f"spectral norm of R1: {np.linalg.norm(R1, 2):.6f}")
print(f"spectral norm of converged R: {np.linalg.norm(R, 2):.6f}")
print(f"max |R1 + W1 lower-left block|: {W1_diff:.1e}")
print(f"max |R - R from eigenvectors|: {R_diff:.1e}")
print("1s energies without mc^2, and difference from matrix Dirac:")
for p in (0, 1, 2, 3, 4, 6, 8):
    if p < len(energies):
        print(f"iterate {p}: {energies[p]:.5f} hartree, "
              f"{energies[p] - E_dirac:.5f} hartree")
print(f"converged: {energies[-1]:.5f} hartree")
print(f"DKH2: {E_dkh2:.5f} hartree, {E_dkh2 - E_dirac:.5f} hartree")
print(f"matrix Dirac: {E_dirac:.5f} hartree")
print(f"analytic point-nucleus Dirac: {E_point:.5f} hartree")
print(f"nonrelativistic -Z^2/2: {-Z ** 2 / 2:.1f} hartree")
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
print(f"converged 1s energy: {energies[-1] * hartree_ev / 1000:.4f} keV")
print(f"passes to increment below 1e-12: {passes}")
print(f"mean factor per pass, last ten: {observed_rate:.4f}")
print(f"spectral radius at the solution: {rho:.4f}")
print(f"spectral radius, linear part only: {rho_linear:.4f}")
print(f"relative bound b of -V11, -V22 by E: {b_rel:.4f}")
print(f"half-spread of V / mc^2: {half_spread / c ** 2:.3f} (bound needs < 0.5)")
print("checks complete")
```

It prints:

```
RANDOM MODEL (rest energy = 1)
norm of V / rest energy: 0.400
contraction bound: 0.5528; largest observed: 0.0926
order of odd part after W1: 2.001
same with sign of W1 reversed: 1.000
order of energy error, iterate 0: 1.997
order of energy error, iterate 1: 3.997
order of energy error, iterate 2: 6.010
order of DKH2 Hamiltonian error: 2.999
PT77+, s1/2 STATES
Z = 78; c = 137.035999 a.u.; mc^2 = 18778.8651 hartree
Gaussians: 22; ratio 2.2; smallest exponent 30.0 bohr^-2
largest exponent: 4.6558e+08 bohr^-2
i=1: k = 8.1403 bohr^-1, E_i = 18811.9685 hartree
i=6: k = 104.1772 bohr^-1, E_i = 23589.2043 hartree
i=11: k = 753.1519 bohr^-1, E_i = 104903.4260 hartree
(1,1): V21 = 5.56033 hartree, R1 = 0.00014779, R = 0.00014813
(6,6): V21 = 276.15872 hartree, R1 = 0.00585350, R = 0.00615511
(6,1): V21 = 24.82081 hartree, R1 = 0.00058538, R = 0.00058724
(11,6): V21 = 495.54233 hartree, R1 = 0.00385658, R = 0.00320993
spectral norm of R1: 0.097482
spectral norm of converged R: 0.101756
max |R1 + W1 lower-left block|: 3.6e-16
max |R - R from eigenvectors|: 6.1e-14
1s energies without mc^2, and difference from matrix Dirac:
iterate 0: -3474.39752 hartree, -135.60634 hartree
iterate 1: -3340.75442 hartree, -1.96324 hartree
iterate 2: -3339.22950 hartree, -0.43832 hartree
iterate 3: -3338.86249 hartree, -0.07132 hartree
iterate 4: -3338.81012 hartree, -0.01894 hartree
iterate 6: -3338.79243 hartree, -0.00126 hartree
iterate 8: -3338.79127 hartree, -0.00009 hartree
converged: -3338.79118 hartree
DKH2: -3331.12450 hartree, 7.66667 hartree
matrix Dirac: -3338.79118 hartree
analytic point-nucleus Dirac: -3338.81461 hartree
nonrelativistic -Z^2/2: -3042.0 hartree
converged 1s energy: -90.8531 keV
passes to increment below 1e-12: 36
mean factor per pass, last ten: 0.5400
spectral radius at the solution: 0.5613
spectral radius, linear part only: 0.5541
relative bound b of -V11, -V22 by E: 0.5966
half-spread of V / mc^2: 89.045 (bound needs < 0.5)
checks complete
```
